**Steady electronic current through an ion-blocked mixed conductor**

The program examines $j=(V_T/L)[\sigma_{n0}(1-e^{-u})+\sigma_{p0}(e^u-1)]$, where $u=V/V_T$, $V_T=k_BT/e$, $L$ is the thickness, and $\sigma_{n0},\sigma_{p0}$ are the electron and hole conductivities in equilibrium with the parent metal. It solves the Poisson and drift-diffusion equations with zero ion current, and asserts that the total current and the length-averaged electron and hole currents agree with the formula to 0.2%, with and without recombination. It also asserts the slope relation, the recovery of both conductivities from two currents, and the leading loss of hole current at finite defect density. A separate time-dependent calculation starts with 95% ionic current and relaxes to the blocked state at the predicted voltage. Further assertions cover the crossover voltage, the point of least slope and the effective length of a contact layer. For a 1 mm silver bromide pellet at 550 K with rough parameters, the electron current levels off at 45.6 nA/cm², and the hole current overtakes it at 0.50 V. The output also sizes neglected effects at 0.7 V: bulk corrections are tiny, but an assumed 0.3 V contact layer, treated as a continuum even at atomic distances, would add 84 nm to the hole path of a 50 nm film, and bromine escape can spoil the blocking.

## Verification by program

```python
"""Steady current through an ion-blocked mixed conductor (Hebb-Wagner cell).

Result under test, for the parent metal at x=0 (negative) and an inert,
ion-blocking contact at x=L (positive):
    j = (VT/L) [sigma_n0 (1-exp(-u)) + sigma_p0 (exp(u)-1)],  u = V/VT
VT = kT/e; sigma_n0, sigma_p0 = electron and hole conductivities in
equilibrium with the parent metal. j is positive from x=L to x=0.
n, p = electron and hole densities; N = density of each Frenkel partner
(interstitial ion, ion vacancy); psi = electrostatic potential / VT.
The numerical tests use L=1, e=1, VT=1, so mobility equals diffusivity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar


def electron_term(u, sigma_n0):
    return -sigma_n0 * np.expm1(-u)


def hole_term(u, sigma_p0):
    return sigma_p0 * np.expm1(u)


def blocked_cell(n0, p0, u, N, Dn, Dp, rate=0.0, start=None, screening=0.02):
    """Poisson and drift-diffusion equations with zero net ion current.

    Unknowns: psi, its slope, n, electron current, p, hole current.
    Recombination is rate*(n*p-n0*p0). Contacts fix the electrochemical
    potential of electrons; no contact space charge is imposed.
    """
    product = n0 * p0

    def slopes(x, y):
        psi, field, n, jn, p, jp = y
        recombination = rate * (n * p - product)
        return np.vstack((field,
                          (np.sinh(psi) - (p - n) / (2 * N)) / screening**2,
                          n * field - jn / Dn,
                          -recombination,
                          -p * field + jp / Dp,
                          recombination))

    def contacts(left, right):
        return np.array([left[1], right[1],
                         left[2] - n0 * np.exp(left[0]),
                         right[2] - n0 * np.exp(right[0] - u),
                         left[4] - p0 * np.exp(-left[0]),
                         right[4] - p0 * np.exp(u - right[0])])

    if start is None:
        x = np.linspace(0, 1, 201)
        n = n0 * (1 + np.expm1(-u) * x)
        p = p0 * (1 + np.expm1(u) * x)
        y = np.vstack(((p - n) / (2 * N), 0 * x, n, 0 * x + Dn * n0,
                       p, 0 * x + Dp * p0 * np.expm1(u)))
    else:
        x, y = start.x, start.y
    solution = solve_bvp(slopes, contacts, x, y, tol=1e-6, max_nodes=20000)
    assert solution.success, solution.message
    return solution


def total_current(solution):
    return solution.y[3, 0] + solution.y[5, 0]


# --- Steady drift-diffusion tests with abundant ionic defects ---
n0, p0, N, Dn, Dp, u_test = 1.0, 1e-3, 1000.0, 1.0, 0.5, 7.0
expected_n = electron_term(u_test, Dn * n0)
expected_p = hole_term(u_test, Dp * p0)
expected = expected_n + expected_p
no_recomb = blocked_cell(n0, p0, u_test, N, Dn, Dp)
with_recomb = no_recomb
for rate in (1e1, 1e2, 1e3, 1e4):
    with_recomb = blocked_cell(n0, p0, u_test, N, Dn, Dp, rate, with_recomb)
x_fine = np.linspace(0, 1, 4001)
averages = []
for cell in (no_recomb, with_recomb):
    profile = cell.sol(x_fine)
    mean_n = trapezoid(profile[3], x_fine)
    mean_p = trapezoid(profile[5], x_fine)
    averages.append((mean_n, mean_p))
    # The finite ratio of carriers to defects allows small departures.
    assert abs(total_current(cell) / expected - 1) < 2e-3
    assert abs(mean_n / expected_n - 1) < 2e-3
    assert abs(mean_p / expected_p - 1) < 2e-3
    assert np.max(np.abs(profile[0])) < 1e-3
share_left = with_recomb.y[3, 0] / total_current(with_recomb)
share_right = with_recomb.y[3, -1] / total_current(with_recomb)
assert share_left > 0.98 and share_right < 0.02

# Slope of the computed current against the conductivity at the far face.
du = 0.05
upper = total_current(blocked_cell(n0, p0, u_test + du, N, Dn, Dp))
lower = total_current(blocked_cell(n0, p0, u_test - du, N, Dn, Dp))
slope = (upper - lower) / (2 * du)
face_conductivity = Dn * no_recomb.y[2, -1] + Dp * no_recomb.y[4, -1]
assert abs(slope / face_conductivity - 1) < 3e-3

# Recover both conductivities from two computed currents.
u_low = 4.0
current_low = total_current(blocked_cell(n0, p0, u_low, N, Dn, Dp))
y_low = current_low / -np.expm1(-u_low)
y_high = total_current(no_recomb) / -np.expm1(-u_test)
found_p = (y_high - y_low) / (np.exp(u_test) - np.exp(u_low))
found_n = y_low - found_p * np.exp(u_low)
assert abs(found_n / (Dn * n0) - 1) < 5e-3
assert abs(found_p / (Dp * p0) - 1) < 5e-3

# Finite defect density: loss of hole current when holes dominate.
u_dense, N_dense, n_dense = 6.0, 25.0, 1e-6
p_dense = np.exp(-u_dense)
dense = blocked_cell(n_dense, p_dense, u_dense, N_dense, 1.0, 1.0)
loss_computed = 1 - dense.y[5, 0] / hole_term(u_dense, p_dense)
loss_predicted = p_dense * np.exp(u_dense) / (4 * N_dense)
assert abs(loss_computed / loss_predicted - 1) < 0.05  # next order omitted

# --- Approach to the blocked state at fixed total current ---
cells, D_ion = 200, 0.01
h = 1 / cells
root_product = np.sqrt(n0 * p0)
excess_at_metal = n0 - p0


def transport(excess):
    """Ion flux and slope of electron electrochemical potential at faces."""
    s = np.concatenate(([excess_at_metal], excess))
    log_n = np.arcsinh(s / (2 * root_product))
    metal_potential = log_n + np.arcsinh(s / (2 * N))
    ionic = 2 * D_ion * np.sqrt(N**2 + s**2 / 4)
    electronic = root_product * (Dn * np.exp(log_n) + Dp * np.exp(-log_n))
    ionic = (ionic[1:] + ionic[:-1]) / 2
    electronic = (electronic[1:] + electronic[:-1]) / 2
    gradient = np.diff(metal_potential) / h
    whole = ionic + electronic
    flux = ionic * (-expected - electronic * gradient) / whole
    electron_slope = (-expected + ionic * gradient) / whole
    return flux, electron_slope


def change(time, excess):
    flux, _ = transport(excess)
    result = np.empty(cells)
    result[:-1] = -(flux[1:] - flux[:-1]) / h
    result[-1] = 2 * flux[-1] / h  # no ions cross the inert contact
    return result


uniform = np.full(cells, excess_at_metal)
pattern = np.eye(cells) + np.eye(cells, k=1) + np.eye(cells, k=-1)
history = solve_ivp(change, (0, 20), uniform, method="BDF", rtol=1e-7,
                    atol=1e-10, jac_sparsity=pattern)
assert history.success, history.message
flux_start, _ = transport(uniform)
flux_end, eta_slope = transport(history.y[:, -1])
ion_share_start = -flux_start[cells // 2] / expected
ion_share_end = np.max(np.abs(flux_end)) / expected
u_reached = -np.sum(eta_slope) * h
current_from_u = (electron_term(u_reached, Dn * n0)
                  + hole_term(u_reached, Dp * p0))
assert ion_share_start > 0.9 and ion_share_end < 1e-3
assert abs(current_from_u / expected - 1) < 1e-2  # finite grid spacing

# --- Silver bromide example: rough round values, lengths in cm ---
T, L = 550.0, 0.1
electron_density, hole_density, defect_density = 4e10, 5e7, 5e18
mobility_n, mobility_p, mobility_ions = 15.0, 0.3, 2e-3
relative_permittivity, decomposition = 13.0, 0.9
VT = const.k * T / const.e
sigma_n = const.e * electron_density * mobility_n
sigma_p = const.e * hole_density * mobility_p
sigma_ion = const.e * defect_density * mobility_ions
V_cross = VT * np.log(sigma_n / sigma_p)
V_root = brentq(lambda V: electron_term(V / VT, sigma_n)
                - hole_term(V / VT, sigma_p), 0.05, 0.8)
assert abs(V_root - V_cross) < 1e-8


def numerical_slope(V):
    step = 1e-4
    values = [electron_term(v / VT, sigma_n) + hole_term(v / VT, sigma_p)
              for v in (V + step, V - step)]
    return VT * (values[0] - values[1]) / (2 * step)


flattest = minimize_scalar(lambda V: np.log(numerical_slope(V)),
                           bounds=(0.1, 0.4), method="bounded").x
assert abs(flattest - V_cross / 2) < 1e-3

V_max = 0.7
u_max = V_max / VT
j_n = VT / L * electron_term(u_max, sigma_n)
j_p = VT / L * hole_term(u_max, sigma_p)
j_total = j_n + j_p
p_face = hole_density * np.exp(u_max)
finite_loss = p_face / (4 * defect_density)
# Effective hole density of states for a free-electron mass, per cm3.
band_states = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5 / 1e6
degeneracy = p_face / (2**1.5 * band_states)
screen_nm = 1e9 * np.sqrt(relative_permittivity * const.epsilon_0 * VT
                          / (2 * const.e * defect_density * 1e6))
layer_drop = 0.3
psi_s = layer_drop / VT
layer_factor = 2 * np.expm1(psi_s / 2)


def layer_excess(x):
    psi = 4 * np.arctanh(np.tanh(psi_s / 4) * np.exp(-x))
    return np.expm1(psi)


layer_numeric = (quad(layer_excess, 0, 1, epsabs=1e-9, limit=200)[0]
                 + quad(layer_excess, 1, 40, epsabs=1e-9, limit=200)[0])
assert abs(layer_numeric / layer_factor - 1) < 1e-6
extra_nm = screen_nm * layer_factor
film_nm = 50.0
# Bromine pressure from local equilibrium; free evaporation is the upper rate.
bromine_bar = np.exp(-2 * (decomposition - V_max) / VT)
bromine_mass = 2 * 79.904 * const.atomic_mass
escape = bromine_bar * 1e5 / np.sqrt(2 * np.pi * bromine_mass * const.k * T)
escape_current = 2 * const.e * escape / 1e4
allowed_escape = 0.01 * j_total / escape_current

print("TESTS IN SCALED UNITS (L = e = VT = 1)")
print(f"Voltage u: {u_test:.2f}; formula current: {expected:.5f}")
print(f"Formula electron, hole terms: {expected_n:.5f}, {expected_p:.5f}")
print(f"Computed current, no recombination: {total_current(no_recomb):.5f}")
print(f"Computed current, recombination: {total_current(with_recomb):.5f}")
print(f"Mean electron current, without/with: {averages[0][0]:.5f}, "
      f"{averages[1][0]:.5f}")
print(f"Electron share with recombination, x=0 and L: {share_left:.4f}, "
      f"{share_right:.4f}")
print(f"Current slope, face conductivity: {slope:.5f}, "
      f"{face_conductivity:.5f}")
print(f"Recovered sigma_n0, sigma_p0: {found_n:.5f}, {found_p:.4e}")
print(f"Finite-defect loss, computed/predicted: {loss_computed:.5f}, "
      f"{loss_predicted:.5f}")
print(f"Ion share of current at start: {ion_share_start:.4f}")
print(f"Largest ion share at end: {ion_share_end:.1e}")
print(f"Final transient voltage u: {u_reached:.4f}")
print("SILVER BROMIDE EXAMPLE (rough parameters)")
print(f"Temperature: {T:.0f} K; thickness: {L * 10:.1f} mm")
print(f"Electron density at silver: {electron_density:.1e} cm^-3")
print(f"Hole density at silver: {hole_density:.1e} cm^-3")
print(f"Density of each ionic defect: {defect_density:.1e} cm^-3")
print(f"Electron, hole mobilities: {mobility_n:.1f}, {mobility_p:.1f} cm2/Vs")
print(f"Sum of ionic-defect mobilities: {mobility_ions:.1e} cm2/Vs")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Decomposition voltage, rough: {decomposition:.1f} V")
print(f"Thermal voltage: {VT * 1000:.2f} mV")
print(f"Electron conductivity at silver: {sigma_n:.3e} S/cm")
print(f"Hole conductivity at silver: {sigma_p:.3e} S/cm")
print(f"Ionic conductivity: {sigma_ion:.3e} S/cm")
print(f"Electron plateau: {VT * sigma_n / L * 1e9:.2f} nA/cm2")
print(f"Equal contributions at: {V_cross:.4f} V")
print(f"Least slope at: {flattest:.4f} V")
print(f"Voltage per decade of hole current: {VT * np.log(10) * 1e3:.1f} mV")
for V in (0.05, 0.1, 0.3, 0.5, 0.6, 0.7):
    electron_nA = VT / L * electron_term(V / VT, sigma_n) * 1e9
    hole_nA = VT / L * hole_term(V / VT, sigma_p) * 1e9
    print(f"V={V:.2f} V: electron {electron_nA:.3f}, hole {hole_nA:.4g}, "
          f"total {electron_nA + hole_nA:.4g} nA/cm2")
print(f"Initial ionic current at 0.7 V: {sigma_ion * V_max / L * 1e3:.2f} mA/cm2")
print(f"Silver activity at blocking face, 0.7 V: {np.exp(-u_max):.2e}")
print(f"Hole density at blocking face, 0.7 V: {p_face:.2e} cm^-3")
print("NEGLECTED EFFECTS AT 0.7 V")
print(f"Finite-defect loss of hole current: {finite_loss:.1e} (fraction)")
print(f"Hole degeneracy correction, free mass: {degeneracy:.1e} (fraction)")
print(f"Screening length: {screen_nm:.2f} nm")
print(f"Added hole path for {layer_drop:.1f} V contact layer: {extra_nm:.1f} nm")
print(f"Added path / pellet thickness: {extra_nm / (L * 1e7):.1e}")
print(f"Added path / {film_nm:.0f} nm film thickness: {extra_nm / film_nm:.2f}")
print(f"Change of exp(u) for 1 K error in VT: {100 * u_max / T:.2f} %")
print(f"Bromine pressure at blocking face: {bromine_bar:.2e} bar")
print(f"Free bromine escape, current equivalent: {escape_current:.2f} A/cm2")
print(f"Escape fraction giving 1 % extra current: {allowed_escape:.1e}")
print("every check passed")
```

It prints:

```
TESTS IN SCALED UNITS (L = e = VT = 1)
Voltage u: 7.00; formula current: 1.54690
Formula electron, hole terms: 0.99909, 0.54782
Computed current, no recombination: 1.54692
Computed current, recombination: 1.54651
Mean electron current, without/with: 0.99911, 0.99884
Electron share with recombination, x=0 and L: 0.9995, 0.0018
Current slope, face conductivity: 0.54957, 0.54894
Recovered sigma_n0, sigma_p0: 0.99975, 5.0023e-04
Finite-defect loss, computed/predicted: 0.00983, 0.01000
Ion share of current at start: 0.9524
Largest ion share at end: 4.2e-11
Final transient voltage u: 6.9997
SILVER BROMIDE EXAMPLE (rough parameters)
Temperature: 550 K; thickness: 1.0 mm
Electron density at silver: 4.0e+10 cm^-3
Hole density at silver: 5.0e+07 cm^-3
Density of each ionic defect: 5.0e+18 cm^-3
Electron, hole mobilities: 15.0, 0.3 cm2/Vs
Sum of ionic-defect mobilities: 2.0e-03 cm2/Vs
Relative permittivity: 13.0
Decomposition voltage, rough: 0.9 V
Thermal voltage: 47.40 mV
Electron conductivity at silver: 9.613e-08 S/cm
Hole conductivity at silver: 2.403e-12 S/cm
Ionic conductivity: 1.602e-03 S/cm
Electron plateau: 45.56 nA/cm2
Equal contributions at: 0.5022 V
Least slope at: 0.2511 V
Voltage per decade of hole current: 109.1 mV
V=0.05 V: electron 29.697, hole 0.002132, total 29.7 nA/cm2
V=0.10 V: electron 40.037, hole 0.008255, total 40.05 nA/cm2
V=0.30 V: electron 45.480, hole 0.6379, total 46.12 nA/cm2
V=0.50 V: electron 45.560, hole 43.47, total 89.03 nA/cm2
V=0.60 V: electron 45.561, hole 358.5, total 404.1 nA/cm2
V=0.70 V: electron 45.561, hole 2957, total 3002 nA/cm2
Initial ionic current at 0.7 V: 11.22 mA/cm2
Silver activity at blocking face, 0.7 V: 3.85e-07
Hole density at blocking face, 0.7 V: 1.30e+14 cm^-3
NEGLECTED EFFECTS AT 0.7 V
Finite-defect loss of hole current: 6.5e-06 (fraction)
Hole degeneracy correction, free mass: 7.4e-07 (fraction)
Screening length: 1.85 nm
Added hole path for 0.3 V contact layer: 83.7 nm
Added path / pellet thickness: 8.4e-05
Added path / 50 nm film thickness: 1.67
Change of exp(u) for 1 K error in VT: 2.69 %
Bromine pressure at blocking face: 2.16e-04 bar
Free bromine escape, current equivalent: 6.15 A/cm2
Escape fraction giving 1 % extra current: 4.9e-09
every check passed
```
